**Counterpoise-corrected Cu+–water interaction with HF and CCSD(T)**

The program computes E_int = E(AB) − E(A) − E(B), with all energies in the dimer basis, for Cu+ (A) and a rigid water molecule (B) at a Cu–O distance of 1.95 Å. It finds −1.250 eV with Hartree-Fock and −1.474 eV with CCSD(T), so the correlation contribution delta is −0.224 eV. With a bare charge that carries no basis functions in place of the ion, the correlation contribution delta_pc is +0.059 eV, so delta lies 0.283 eV below the value of this bare-charge model. The program asserts that a dimer at 30 bohr agrees, within stated tolerances, with the multipoles, polarizability and correlation-induced dipole shift of water alone. It also asserts agreement of CCSD(T) with full configuration interaction for water in a small orbital space, the signs of the energy parts, the closed 3d shell of the ion, and the Born energy against an integral over the field energy. Added f and g functions change the MP2 correlation part by −0.076 eV, so delta is not converged with respect to the basis. The remaining output sizes relativity, 3s3p correlation, bond stretching, an applied field and dielectric solvation.

## Program and output

```python
"""Cu+ ... OH2: counterpoise-corrected interaction energy and its correlation part.

Result under test: E_int = E(AB) - E(A) - E(B), all in the dimer basis, splits as
  E_int(HF) = electrostatics + exchange + relaxation,
  E_int(CCSD(T)) = E_int(HF) + delta,
and at long range the parts follow from the multipoles, the polarizability and
the correlation-induced dipole shift of water alone.
AB = complex, Cu = ion, W = water; O at origin, Cu+ at (0,0,R), H at z < 0.
delta_pc is the correlation part when a bare charge +1 replaces the ion.
Internal units: hartree and bohr; printed energies: eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf, mp, cc, mcscf, lib

lib.num_threads(1)
EV = const.physical_constants['Hartree energy in eV'][0]
ANG = 1e-10 / const.physical_constants['Bohr radius'][0]
KJ = const.e * const.N_A / 1000.0          # kJ/mol per eV

R_ANG, OH_ANG, ANGLE = 1.95, 0.96, 104.5
R0, R_FAR = R_ANG * ANG, 30.0
half = np.radians(ANGLE / 2)
HX, HZ = OH_ANG * ANG * np.sin(half), -OH_ANG * ANG * np.cos(half)

BASIS = {'Cu': gto.basis.load('def2-tzvp', 'Cu'),
         'O': gto.basis.load('aug-cc-pvdz', 'O'),
         'H': gto.basis.load('cc-pvdz', 'H')}
BIGGER = {'Cu': BASIS['Cu'] + [[3, [0.8, 1.0]], [4, [3.0, 1.0]]],
          'O': BASIS['O'] + [[3, [1.4, 1.0]]],
          'H': BASIS['H']}
FROZEN = {'AB': 10, 'Cu': 9, 'W': 1}       # Cu 1s-3p and O 1s
SMALL_CORE = {'AB': 6, 'Cu': 5, 'W': 1}    # Cu 3s3p correlated as well


def molecule(part, distance, basis, ghosts=True):
    """Complex or one fragment; the absent fragment may leave its basis behind."""
    sites = [('Cu', (0.0, 0.0, distance)), ('O', (0.0, 0.0, 0.0)),
             ('H', (HX, 0.0, HZ)), ('H', (-HX, 0.0, HZ))]
    atoms, sets = [], {}
    for symbol, xyz in sites:
        real = part == 'AB' or (symbol == 'Cu') == (part == 'Cu')
        if real or ghosts:
            label = symbol if real else 'ghost-' + symbol
            atoms.append([label, xyz])
            sets[label] = basis[symbol]
    return gto.M(atom=atoms, unit='Bohr', basis=sets, verbose=0,
                 charge=0 if part == 'W' else 1)


def run_scf(mol, eri=None, dm0=None, relativistic=False):
    mf = scf.RHF(mol)
    if relativistic:
        mf = mf.sfx2c1e()
    if eri is not None:
        mf._eri = eri
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-6, 100
    mf.kernel(dm0)
    assert mf.converged
    return mf


def density(mf):
    return np.asarray(mf.make_rdm1())


def scf_set(distance, basis):
    """SCF of both fragments and the complex, all in the dimer basis."""
    mols = {p: molecule(p, distance, basis) for p in ('Cu', 'W', 'AB')}
    assert len({m.nao_nr() for m in mols.values()}) == 1
    eri = mols['AB'].intor('int2e', aosym='s8')
    runs = {p: run_scf(mols[p], eri) for p in ('Cu', 'W')}
    runs['AB'] = run_scf(mols['AB'], eri, density(runs['Cu']) + density(runs['W']))
    return runs


def interaction(values):
    return values['AB'] - values['Cu'] - values['W']


def hf_interaction(runs):
    return interaction({p: m.e_tot for p, m in runs.items()})


def mp2_corr(mf, frozen):
    return float(mp.MP2(mf, frozen=frozen).kernel(with_t2=False)[0])


def mp2_interaction(runs, frozen):
    return interaction({p: mp2_corr(m, frozen[p]) for p, m in runs.items()})


def coupled_cluster(mf, frozen):
    """CCSD correlation energy, triples energy, T1 diagnostic; all in memory."""
    solver = cc.CCSD(mf, frozen=frozen)
    solver.incore_complete = True
    solver.conv_tol, solver.conv_tol_normt, solver.max_cycle = 1e-7, 3e-5, 80
    integrals = solver.ao2mo()
    solver.kernel(eris=integrals)
    assert solver.converged
    triples = solver.ccsd_t(eris=integrals)
    t1 = np.linalg.norm(solver.t1) / np.sqrt(2 * solver.t1.shape[0])
    return float(solver.e_corr), float(triples), t1


def hf_parts(runs):
    """Electrostatics of frozen densities, exchange repulsion, relaxation."""
    ab, cu, w = runs['AB'], runs['Cu'], runs['W']
    kinetic, overlap = ab.mol.intor('int1e_kin'), ab.mol.intor('int1e_ovlp')
    d_cu, d_w = density(cu), density(w)
    elst = (np.sum(d_cu * (w.get_hcore() - kinetic))
            + np.sum(d_w * (cu.get_hcore() - kinetic))
            + np.sum(d_cu * ab.get_j(ab.mol, d_w))
            + ab.mol.energy_nuc() - cu.mol.energy_nuc() - w.mol.energy_nuc())
    occ = np.hstack([m.mo_coeff[:, m.mo_occ > 0] for m in (cu, w)])
    d_product = 2 * occ @ np.linalg.solve(occ.T @ overlap @ occ, occ.T)
    e_product = ab.energy_tot(d_product)
    return elst, e_product - cu.e_tot - w.e_tot - elst, ab.e_tot - e_product


def charge_terms(mol, distance):
    """Electron operator and nuclear energy for a charge +1 at (0,0,distance)."""
    site = np.array([0.0, 0.0, distance])
    with mol.with_rinv_origin(site):
        operator = -mol.intor('int1e_rinv')
    gaps = np.linalg.norm(mol.atom_coords() - site, axis=1)
    return operator, np.sum(mol.atom_charges() / gaps)


def water_with(mol, operator, nuclear):
    """HF of water in an external potential; returns solver and total energy."""
    mf = scf.RHF(mol)
    hcore = mf.get_hcore() + operator
    mf.get_hcore = lambda *args, **kwargs: hcore
    mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-7
    mf.kernel()
    assert mf.converged
    return mf, mf.e_tot + nuclear


# ---- water alone: multipoles, response to a field, response to a point charge
water = molecule('W', R0, BASIS, ghosts=False)
free, e_free = water_with(water, 0.0, 0.0)
d_free = density(free)
Z, xyz = water.atom_charges(), water.atom_coords()
r1 = water.intor('int1e_r')
n = water.nao_nr()
r2 = water.intor('int1e_rr').reshape(3, 3, n, n)
r3 = water.intor('int1e_rrr').reshape(3, 3, 3, n, n)
x, y, z = xyz.T
rsq = x**2 + y**2 + z**2
M1 = np.sum(Z * z) - np.sum(d_free * r1[2])
M2 = (np.sum(Z * (3 * z**2 - rsq)) / 2
      - np.sum(d_free * (2 * r2[2, 2] - r2[0, 0] - r2[1, 1])) / 2)
M3 = (np.sum(Z * (5 * z**3 - 3 * z * rsq)) / 2
      - np.sum(d_free * (2 * r3[2, 2, 2] - 3 * r3[0, 0, 2] - 3 * r3[1, 1, 2])) / 2)

FIELD = 0.003
cc_free = coupled_cluster(free, 1)
hf_f, mp_f, cc_f = {0: e_free}, {0: mp2_corr(free, 1)}, {0: sum(cc_free[:2])}
for sign in (1, -1):
    mf, hf_f[sign] = water_with(water, sign * FIELD * r1[2],
                                -sign * FIELD * np.sum(Z * z))
    mp_f[sign] = mp2_corr(mf, 1)
    cc_f[sign] = sum(coupled_cluster(mf, 1)[:2])


def dipole_and_alpha(e):
    return (-(e[1] - e[-1]) / (2 * FIELD),
            -(e[1] + e[-1] - 2 * e[0]) / FIELD**2)


mu_hf, alpha_hf = dipole_and_alpha(hf_f)
dmu_mp, dalpha_mp = dipole_and_alpha(mp_f)
dmu_cc, dalpha_cc = dipole_and_alpha(cc_f)
assert abs(mu_hf - M1) < 1e-3

op, nuc = charge_terms(water, R0)
pc_first = np.sum(d_free * op) + nuc
charged, e_charged = water_with(water, op, nuc)
pc_hf = e_charged - e_free
delta_pc = sum(coupled_cluster(charged, 1)[:2]) - cc_f[0]

# ---- CCSD(T) against full CI in one small orbital space, without and with charge
tiny = gto.M(atom=[['O', xyz[0]], ['H', xyz[1]], ['H', xyz[2]]], unit='Bohr',
             basis='6-31g', verbose=0)
errors = []
for with_charge in (False, True):
    op, nuc = charge_terms(tiny, R0)
    mf, _ = water_with(tiny, op * with_charge, nuc * with_charge)
    fci = mcscf.CASCI(mf, 10, 8).kernel()[0] - mf.e_tot
    errors.append(sum(coupled_cluster(mf, [0, 11, 12])[:2]) - fci)
assert max(abs(e) for e in errors) < 1e-3
assert abs(errors[1] - errors[0]) < 3e-4

# ---- long-range dimer against properties of water alone
far = scf_set(R_FAR, BASIS)
far_elst, far_exch, far_relax = hf_parts(far)
far_multipole = M1 / R_FAR**2 + M2 / R_FAR**3 + M3 / R_FAR**4
far_induction = -alpha_hf / (2 * R_FAR**4)
far_corr = mp2_interaction(far, FROZEN)
far_corr_law = dmu_mp / R_FAR**2 - dalpha_mp / (2 * R_FAR**4)
assert abs(far_elst / far_multipole - 1) < 3e-3
assert abs(far_exch) < 1e-7
assert abs(far_relax / far_induction - 1) < 0.10
assert abs(far_corr / far_corr_law - 1) < 0.15   # quadrupole shift is left out

# ---- the complex at the chosen distance
near = scf_set(R0, BASIS)
elst, exch, relax = hf_parts(near)
e_hf = hf_interaction(near)
clusters = {p: coupled_cluster(near[p], FROZEN[p]) for p in near}
d_ccsd = interaction({p: c[0] for p, c in clusters.items()})
d_triples = interaction({p: c[1] for p, c in clusters.items()})
delta = d_ccsd + d_triples
e_cc = e_hf + delta
assert relax < 0 and exch > 0
assert delta < 0

ion = run_scf(molecule('Cu', R0, BASIS, ghosts=False))
assert np.ptp(ion.mo_energy[9:14]) < 1e-4        # closed, spherical 3d shell
assert ion.mo_energy[14] - ion.mo_energy[13] > 0.1
bsse_hf = ion.e_tot + e_free - near['Cu'].e_tot - near['W'].e_tot
assert bsse_hf > 0
bsse_corr = (sum(coupled_cluster(ion, 9)[:2]) + cc_f[0]
             - sum(clusters['Cu'][:2]) - sum(clusters['W'][:2]))

# ---- sizes of neglected effects
d_mp2 = mp2_interaction(near, FROZEN)
core_shift = mp2_interaction(near, SMALL_CORE) - d_mp2
x2c = {p: run_scf(m.mol, m._eri, density(m), True).e_tot for p, m in near.items()}
rel_shift = interaction(x2c) - e_hf
stretched = scf_set((R_ANG + 0.10) * ANG, BASIS)
stretch_hf = hf_interaction(stretched) - e_hf
stretch_mp2 = stretch_hf + mp2_interaction(stretched, FROZEN) - d_mp2
large = scf_set(R0, BIGGER)
basis_hf = hf_interaction(large) - e_hf
basis_corr = mp2_interaction(large, FROZEN) - d_mp2

KAPPA, A_ION, A_COMPLEX, TEMP, FIELD_MV = 3.0, 2.0, 2.8, 400.0, 1.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10       # eV angstrom
born_loss = (1 - 1 / KAPPA) * coulomb / 2 * (1 / A_ION - 1 / A_COMPLEX)


def shell_energy(r, kappa):
    """Field energy per radial length, eV/m, of charge e in a dielectric."""
    displacement = const.e / (4 * np.pi * r**2)
    return displacement**2 / (2 * const.epsilon_0 * kappa) * 4 * np.pi * r**2 / const.e


shell = [quad(lambda s: shell_energy(s * 1e-10, k) * 1e-10, A_ION, A_COMPLEX)[0]
         for k in (1.0, KAPPA)]
assert abs(shell[0] - shell[1] - born_loss) < 1e-8
kt = const.k * TEMP / const.e
field_work = FIELD_MV * 1e8 * R_ANG * 1e-10


def show(label, value, unit, digits=4):
    print(f'{label}: {value:.{digits}f} {unit}')


show('Cu-O distance', R_ANG, 'angstrom', 2)
show('O-H distance', OH_ANG, 'angstrom', 2)
show('H-O-H angle', ANGLE, 'degree', 1)
print('basis functions in dimer basis:', near['AB'].mol.nao_nr())
show('water dipole z, HF', mu_hf, 'e bohr')
show('dipole shift by correlation, MP2', dmu_mp, 'e bohr')
show('dipole shift by correlation, CCSD(T)', dmu_cc, 'e bohr')
show('water polarizability zz, HF', alpha_hf, 'bohr^3', 3)
show('polarizability shift, CCSD(T), rough (loose convergence)', dalpha_cc, 'bohr^3', 3)
show('far test distance', R_FAR, 'bohr', 1)
for name, a, b in (('electrostatics', far_elst, far_multipole),
                   ('relaxation', far_relax, far_induction),
                   ('MP2 correlation', far_corr, far_corr_law)):
    print(f'far {name}, dimer / law: {a*EV*1e3:.5f} / {b*EV*1e3:.5f} meV')
print(f'CCSD(T) minus full CI, no charge / charge: '
      f'{errors[0]*EV*1e3:.2f} / {errors[1]*EV*1e3:.2f} meV')
show('point dipole energy', mu_hf / R0**2 * EV, 'eV')
show('point polarization energy', -alpha_hf / (2 * R0**4) * EV, 'eV')
show('bare charge, frozen HF water', pc_first * EV, 'eV')
show('bare charge, relaxed HF water', pc_hf * EV, 'eV')
show('bare charge, correlation part delta_pc', delta_pc * EV, 'eV')
show('Cu+ electrostatics of frozen densities', elst * EV, 'eV')
show('Cu+ exchange repulsion', exch * EV, 'eV')
show('Cu+ relaxation', relax * EV, 'eV')
show('E_int HF, counterpoise', e_hf * EV, 'eV')
show('E_int HF, counterpoise', e_hf * EV * KJ, 'kJ/mol', 1)
show('CCSD part of delta', d_ccsd * EV, 'eV')
show('triples part of delta', d_triples * EV, 'eV')
show('delta, CCSD(T) minus HF', delta * EV, 'eV')
show('delta, CCSD(T) minus HF', delta * EV * KJ, 'kJ/mol', 1)
show('E_int CCSD(T), counterpoise', e_cc * EV, 'eV')
show('E_int CCSD(T), counterpoise', e_cc * EV * KJ, 'kJ/mol', 1)
show('delta as share of E_int CCSD(T)', 100 * delta / e_cc, 'percent', 1)
show('delta minus delta_pc', (delta - delta_pc) * EV, 'eV')
show('MP2 correlation part', d_mp2 * EV, 'eV')
show('T1 diagnostic of complex', clusters['AB'][2], '(no unit)')
show('superposition error, HF', bsse_hf * EV, 'eV')
show('superposition error, correlation', bsse_corr * EV, 'eV')
show('added f,g functions, change of HF', basis_hf * EV, 'eV')
show('added f,g functions, change of MP2 correlation', basis_corr * EV, 'eV')
show('3s3p correlation, change at MP2', core_shift * EV, 'eV')
show('scalar relativity, change of HF', rel_shift * EV, 'eV')
show('stretch by 0.10 angstrom, change of HF', stretch_hf * EV, 'eV')
show('stretch by 0.10 angstrom, change of MP2 total', stretch_mp2 * EV, 'eV')
print(f'film: permittivity {KAPPA:.1f}, cavity radii {A_ION:.1f} and '
      f'{A_COMPLEX:.1f} angstrom')
show('Born solvation lost on binding', born_loss, 'eV', 3)
print(f'work of {FIELD_MV:.1f} MV/cm over Cu-O distance: {field_work:.4f} eV')
print(f'thermal energy at {TEMP:.0f} K: {kt:.5f} eV')
print(f'escape-rate factor exp(|delta|/kT): {np.exp(abs(delta)*EV/kt):.3g}')
print('all assertions hold')
```

Running it gives:

```
Cu-O distance: 1.95 angstrom
O-H distance: 0.96 angstrom
H-O-H angle: 104.5 degree
basis functions in dimer basis: 78
water dipole z, HF: -0.8110 e bohr
dipole shift by correlation, MP2: 0.0298 e bohr
dipole shift by correlation, CCSD(T): 0.0381 e bohr
water polarizability zz, HF: 7.206 bohr^3
polarizability shift, CCSD(T), rough (loose convergence): 0.566 bohr^3
far test distance: 30.0 bohr
far electrostatics, dimer / law: -24.33048 / -24.32551 meV
far relaxation, dimer / law: -0.11919 / -0.12104 meV
far MP2 correlation, dimer / law: 0.89043 / 0.89235 meV
CCSD(T) minus full CI, no charge / charge: 5.46 / 4.48 meV
point dipole energy: -1.6252 eV
point polarization energy: -0.5317 eV
bare charge, frozen HF water: -1.3628 eV
bare charge, relaxed HF water: -1.8908 eV
bare charge, correlation part delta_pc: 0.0589 eV
Cu+ electrostatics of frozen densities: -2.3130 eV
Cu+ exchange repulsion: 1.8118 eV
Cu+ relaxation: -0.7484 eV
E_int HF, counterpoise: -1.2496 eV
E_int HF, counterpoise: -120.6 kJ/mol
CCSD part of delta: -0.1925 eV
triples part of delta: -0.0318 eV
delta, CCSD(T) minus HF: -0.2243 eV
delta, CCSD(T) minus HF: -21.6 kJ/mol
E_int CCSD(T), counterpoise: -1.4739 eV
E_int CCSD(T), counterpoise: -142.2 kJ/mol
delta as share of E_int CCSD(T): 15.2 percent
delta minus delta_pc: -0.2832 eV
MP2 correlation part: -0.2662 eV
T1 diagnostic of complex: 0.0208 (no unit)
superposition error, HF: 0.0238 eV
superposition error, correlation: 0.0758 eV
added f,g functions, change of HF: -0.0131 eV
added f,g functions, change of MP2 correlation: -0.0756 eV
3s3p correlation, change at MP2: -0.0118 eV
scalar relativity, change of HF: -0.0551 eV
stretch by 0.10 angstrom, change of HF: -0.0504 eV
stretch by 0.10 angstrom, change of MP2 total: 0.0133 eV
film: permittivity 3.0, cavity radii 2.0 and 2.8 angstrom
Born solvation lost on binding: 0.686 eV
work of 1.0 MV/cm over Cu-O distance: 0.0195 eV
thermal energy at 400 K: 0.03447 eV
escape-rate factor exp(|delta|/kT): 669
all assertions hold
```
